\section*{Radial Dirac functions near a point nucleus: exponent and component ratio}

\section*{The problem}

An electron moves in a central potential that is dominated near the origin by the attraction of a fixed point charge $Z>0$:
\begin{equation}
V(r)=-\frac{Z}{r}+W(r).
\label{eq:pot}
\end{equation}
Here $W$ has a convergent power series around $r=0$. It may represent a model of screening, such as a Yukawa potential; for a one-electron ion $W=0$. The self-consistent potential of a many-electron Dirac atom generally contains noninteger powers of $r$ as well and is outside this class. Hartree atomic units are used, so $c=1/\alpha$, and $\varepsilon$ is the energy without the rest energy $c^2$. The task is to find how the two radial functions of a Dirac orbital start at the nucleus, which of them is larger there, and how far outwards this order persists.

\section*{(a) The radial equations}

\textit{Write the four-component orbital as}
\begin{equation}
\psi=\frac1r\begin{pmatrix}P(r)\,\chi_\kappa\\ iQ(r)\,\chi_{-\kappa}\end{pmatrix},\qquad
(\boldsymbol\sigma\cdot\mathbf L+1)\chi_\kappa=-\kappa\chi_\kappa ,
\label{eq:spinor}
\end{equation}
\textit{and derive the equations for $P$ and $Q$. Which orbital angular momenta belong to the two components?}

\subsection*{Solution}

On a two-spinor with total angular momentum $j$ and orbital number $l$, $\boldsymbol\sigma\cdot\mathbf L=j(j+1)-l(l+1)-\tfrac34$. This equals $l$ for $j=l+\tfrac12$ and $-(l+1)$ for $j=l-\tfrac12$. Hence $\kappa=-(l+1)$ in the first case and $\kappa=l$ in the second. For $\kappa>0$ the upper component has $l=\kappa$, and the lower one, which carries $-\kappa$, has $l'=\kappa-1$. For $\kappa<0$ the numbers are $l=|\kappa|-1$ and $l'=|\kappa|$.

Let $\mathbf n=\mathbf r/r$ and $\sigma_r=\boldsymbol\sigma\cdot\mathbf n$. From $[L_i,n_j]=i\epsilon_{ijk}n_k$ and $\mathbf n\cdot\mathbf L=0$,
\begin{align}
(\boldsymbol\sigma\cdot\mathbf L)\sigma_r+\sigma_r(\boldsymbol\sigma\cdot\mathbf L)
&=\sigma_i\sigma_j[L_i,n_j]+\{\sigma_i,\sigma_j\}n_jL_i\nonumber\\
&=i\epsilon_{ijk}\sigma_i\sigma_jn_k+2\,\mathbf n\cdot\mathbf L=-2\sigma_r .
\end{align}
Thus $\sigma_r$ anticommutes with $\boldsymbol\sigma\cdot\mathbf L+1$ and turns $\kappa$ into $-\kappa$. Being a scalar under total rotations, it leaves $j$ and its projection unchanged. Since $\sigma_r^2=1$, the phases can be chosen so that $\sigma_r\chi_\kappa=-\chi_{-\kappa}$ for both signs of $\kappa$. Another phase choice can reverse the sign of $Q/P$, but not its size.

The product rule for Pauli matrices gives
\begin{equation}
\sigma_r\,\boldsymbol\sigma\cdot\mathbf p=\mathbf n\cdot\mathbf p+i\boldsymbol\sigma\cdot(\mathbf n\times\mathbf p)
=-i\partial_r+\frac{i}{r}\boldsymbol\sigma\cdot\mathbf L .
\end{equation}
Multiplication by $\sigma_r$ from the left yields $\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r(\partial_r-\boldsymbol\sigma\cdot\mathbf L/r)$. With $\boldsymbol\sigma\cdot\mathbf L\,\chi_\kappa=-(\kappa+1)\chi_\kappa$,
\begin{align}
\boldsymbol\sigma\cdot\mathbf p\,\frac Pr\chi_\kappa
&=-i\sigma_r\left[\frac{P'}r-\frac P{r^2}+\frac{(\kappa+1)P}{r^2}\right]\chi_\kappa\nonumber\\
&=\frac ir\left(P'+\frac\kappa rP\right)\chi_{-\kappa}.
\label{eq:sp}
\end{align}

Let $\phi_U$ and $\phi_L$ be the upper and lower halves of $\psi$. The Dirac equation reads
\begin{align}
c\,\boldsymbol\sigma\cdot\mathbf p\,\phi_L&=(\varepsilon-V)\phi_U,\\
c\,\boldsymbol\sigma\cdot\mathbf p\,\phi_U&=(\varepsilon-V+2c^2)\phi_L .
\end{align}
In the second line, \eqref{eq:sp} gives $c(P'+\kappa P/r)=(\varepsilon-V+2c^2)Q$, the factor $i/r$ being common. In the first line, \eqref{eq:sp} is used with $\kappa\to-\kappa$ and $P\to iQ$; the two factors $i$ make $-1$, so $-c(Q'-\kappa Q/r)=(\varepsilon-V)P$. Therefore
\begin{align}
P'&=-\frac\kappa rP+uQ, & u&=2c+\frac{\varepsilon-V}{c},\label{eq:P}\\
Q'&=\frac\kappa rQ-vP, & v&=\frac{\varepsilon-V}{c}.\label{eq:Q}
\end{align}

\section*{(b) Leading power and ratio}

\textit{Insert a common leading power $r^s$ into the radial equations. Which values of $s$ are possible, and what is $Q/P$ at the origin for the larger one?}

\subsection*{Solution}

Multiply \eqref{eq:P} and \eqref{eq:Q} by $r$ and collect $y=(P,Q)^T$. Since $r(\varepsilon-V)/c=Z\alpha+r(\varepsilon-W)/c$,
\begin{equation}
ry'=(A+rB)y,\quad
A=\begin{pmatrix}-\kappa&Z\alpha\\-Z\alpha&\kappa\end{pmatrix},\quad
B=\begin{pmatrix}0&2c+\frac{\varepsilon-W}{c}\\-\frac{\varepsilon-W}{c}&0\end{pmatrix}.
\label{eq:system}
\end{equation}
Put $y=r^s(y_0+O(r))$ with $y_0=(p_0,q_0)^T\neq0$. The terms of order $r^s$ give $sy_0=Ay_0$, or
\begin{align}
(s+\kappa)p_0&=Z\alpha\,q_0,\label{eq:row1}\\
(s-\kappa)q_0&=-Z\alpha\,p_0.\label{eq:row2}
\end{align}
A nonzero solution requires
\begin{equation}
(s+\kappa)(s-\kappa)+(Z\alpha)^2=0 .
\end{equation}
Hence
\begin{equation}
s=\pm\gamma,\qquad \gamma=\sqrt{\kappa^2-(Z\alpha)^2}.
\label{eq:gamma}
\end{equation}
We assume $0<Z\alpha<|\kappa|$, so that $\gamma$ is real and positive. For $s=+\gamma$, \eqref{eq:row1} gives
\begin{equation}
\frac{q_0}{p_0}=\frac{\gamma+\kappa}{Z\alpha}.
\label{eq:ratio}
\end{equation}
Equation \eqref{eq:row2} gives $Z\alpha/(\kappa-\gamma)$, which is the same number because $(\kappa+\gamma)(\kappa-\gamma)=(Z\alpha)^2$.

The mass term $2c$, the energy and $W$ stand in $B$ and carry one more power of $r$. They do not enter \eqref{eq:gamma} or \eqref{eq:ratio}, which therefore hold for any fixed energy and for a nucleus screened by such a $W$.

\section*{(c) Existence and selection}

\textit{Does a solution with $s=+\gamma$ exist, and what singles it out?}

\subsection*{Solution}

Expand $y=r^\gamma\sum_n y_nr^n$ and $B=\sum_kB_kr^k$. The terms of order $r^{\gamma+n}$ in \eqref{eq:system} give, for $n\ge1$,
\begin{equation}
(\gamma+n-A)y_n=\sum_{k=0}^{n-1}B_k\,y_{n-1-k}.
\label{eq:rec}
\end{equation}
Direct multiplication shows $A^2=\gamma^2$ times the unit matrix, so
\begin{equation}
(\gamma+n-A)^{-1}=\frac{\gamma+n+A}{(\gamma+n)^2-\gamma^2}=\frac{\gamma+n+A}{n(n+2\gamma)} .
\end{equation}
The denominator does not vanish, and every coefficient follows from $y_0$. The norm of this inverse is at most $C/n$ with $C=1+\|A\|$. Define $Y_0=|y_0|$ and $nY_n=C\sum_k\|B_k\|Y_{n-1-k}$. By induction $|y_n|\le Y_n$. The sum $Y=\sum_nY_nr^n$ obeys $Y'=C\,b(r)Y$ with $b=\sum_k\|B_k\|r^k$, so $Y=|y_0|\exp(C\int_0^rb\,dr')$. This converges wherever $b$ does, and so does the series for $y$.

Call this solution $(P_1,Q_1)$, and let $(P_2,Q_2)$ be any solution that is not a multiple of it. For $D=P_1Q_2-Q_1P_2$, equations \eqref{eq:P} and \eqref{eq:Q} give
\begin{align}
D'={}&\left(-\tfrac\kappa rP_1+uQ_1\right)Q_2+P_1\left(\tfrac\kappa rQ_2-vP_2\right)\nonumber\\
&-\left(\tfrac\kappa rQ_1-vP_1\right)P_2-Q_1\left(-\tfrac\kappa rP_2+uQ_2\right)=0 ,
\end{align}
so $D$ is a nonzero constant. Since $|D|\le|y_1||y_2|$ and $|y_1|\le Kr^\gamma$ near the origin for some constant $K$, we have $|y_2|\ge(|D|/K)r^{-\gamma}$. The Coulomb energy of the second solution contains
\begin{equation}
\int_0\frac{P_2^2+Q_2^2}{r}\,dr\ \ge\ \frac{D^2}{K^2}\int_0r^{-2\gamma-1}dr=\infty .
\end{equation}
For the first solution the integrand behaves as $r^{2\gamma-1}$ and the integral is finite. The physical requirement of finite Coulomb energy thus selects $s=+\gamma$.

Normalizability alone is a weaker condition. A function starting as $r^{-\gamma}$ has a finite norm at the origin if $\gamma<\tfrac12$. For $|\kappa|=1$ this happens when $Z\alpha>\sqrt3/2$, or $Z>118.68$. Below that charge the norm suffices; above it the energy condition is needed.

The selected solution need not vanish gently. For $|\kappa|=1$ the density $(P^2+Q^2)/r^2$ behaves as $r^{2\gamma-2}$ and diverges, since $\gamma<1$. The divergence is very weak for small $Z$ but approaches $r^{-2}$ as $Z\alpha\to1$. The integral with the volume element $r^2dr$ is finite in every case.

\section*{(d) Which component is larger?}

\textit{Compare $|Q|$ with $|P|$ at the origin for both signs of $\kappa$. Explain the result and examine its limits.}

\subsection*{Solution}

For $\kappa>0$, $\gamma>0$ and $\kappa>Z\alpha$ give
\begin{equation}
\frac{q_0}{p_0}=\frac{\kappa+\gamma}{Z\alpha}>\frac{\kappa}{Z\alpha}>1 .
\end{equation}
For $\kappa<0$,
\begin{equation}
\frac{q_0}{p_0}=-\frac{|\kappa|-\gamma}{Z\alpha}=-\frac{Z\alpha}{|\kappa|+\gamma},
\end{equation}
whose size is below 1. Close enough to the nucleus, the so-called small component is therefore the larger one for every positive $\kappa$ ($p_{1/2}$, $d_{3/2}$, \dots), and the smaller one for every negative $\kappa$ ($s_{1/2}$, $p_{3/2}$, \dots).

The origin of this order is seen by replacing the point charge by a potential that is finite and smooth at $r=0$. Then $Z\alpha$ disappears from $A$, which becomes diagonal with entries $-\kappa$ and $\kappa$. For $\kappa>0$ the regular solution has $s=\kappa$ and $y_0=(0,q_0)^T$. The first row of \eqref{eq:rec} for $n=1$, with $\gamma$ replaced by $\kappa$, reads $(2\kappa+1)p_1=u(0)q_0$, so
\begin{equation}
Q\simeq q_0r^{\kappa},\qquad P\simeq\frac{u(0)}{2\kappa+1}\,q_0r^{\kappa+1}.
\label{eq:finite}
\end{equation}
These are the centrifugal powers $r^{l'+1}$ and $r^{l+1}$ of the two components. The lower one has one unit less of orbital angular momentum and is less suppressed. The point charge couples the components at leading order and gives both the same power $r^\gamma$, but for weak coupling $P$ receives the small relative amplitude $Z\alpha/(2\kappa)$. Equation \eqref{eq:finite} also shows that an extended nucleus changes the law at the very centre while keeping $|Q|>|P|$ there for $\kappa>0$.

In the limit $Z\alpha\to0$, $\gamma\to\kappa$ and the ratio tends to $2\kappa/(Z\alpha)$. The dominance of $Q$ at the origin grows as the nuclear charge falls: for $\kappa=1$ the ratio is 274.07 at $Z=1$ and 3.10 at $Z=80$. This does not contradict the nonrelativistic limit, because the region concerned shrinks to a point as $c\to\infty$, as part (e) shows. In the opposite limit $Z\alpha\to\kappa$, $\gamma\to0$ and the ratio tends to 1. For $Z\alpha>|\kappa|$ the exponents are imaginary, both solutions oscillate in $\ln r$, and the selection made in (c) fails.

\section*{(e) How far does the order persist?}

\textit{For $W=0$ and $\kappa>0$, find the first two terms of $R=P/Q$ and the innermost radius where $P=Q$ in a light atom.}

\subsection*{Solution}

From \eqref{eq:P} and \eqref{eq:Q},
\begin{align}
R'&=\frac{P'}Q-R\,\frac{Q'}Q
=-\frac\kappa rR+u-R\left(\frac\kappa r-vR\right)\nonumber\\
&=-\frac{2\kappa}rR+2c+\frac1c\left(\varepsilon+\frac Zr\right)(1+R^2).
\label{eq:riccati}
\end{align}
Insert $R=R_0+R_1r+\dots$, where \eqref{eq:ratio} gives $R_0=Z\alpha/(\kappa+\gamma)=(\kappa-\gamma)/(Z\alpha)$. The terms of order $r^0$ are
\begin{equation}
R_1=-2\kappa R_1+2Z\alpha R_0R_1+2c+\frac\varepsilon c(1+R_0^2).
\end{equation}
With $Z\alpha R_0=\kappa-\gamma$, the terms in $R_1$ combine to $(1+2\gamma)R_1$ on the left, and
\begin{equation}
R_1=\frac{2c+(\varepsilon/c)(1+R_0^2)}{2\gamma+1}.
\label{eq:R1}
\end{equation}

For a light atom set $x=cr$, the distance in reduced Compton wavelengths. Equation \eqref{eq:riccati} becomes
\begin{equation}
\frac{dR}{dx}=-\frac{2\kappa}xR+2+\left(\frac{\varepsilon}{c^2}+\frac{Z\alpha}x\right)(1+R^2).
\end{equation}
For a bound valence or inner state of a light ion $|\varepsilon|/c^2$ is of order $(Z\alpha)^2$ or less, while $Z\alpha/x$ is not small near $x=0$ and needs a bound. Multiply by $x^{2\kappa}$, so that the left side and the first term on the right combine to $(x^{2\kappa}R)'$, and integrate from $0$, where $x^{2\kappa}R$ vanishes because $R\to R_0$ is finite. The constant 2 contributes $2x/(2\kappa+1)$ to $R$. As long as $|R|\le1$ we have $1+R^2\le2$, and the last term contributes at most $Z\alpha/\kappa+2|\varepsilon|x/[(2\kappa+1)c^2]$ in size. This remainder supplies $R_0$ and dominates for $x$ well below $Z\alpha$, but for $x$ of order one it is a correction of order $Z\alpha$. At leading order, for such $x$,
\begin{equation}
R=\frac{2x}{2\kappa+1},\qquad P=Q\ \text{ at }\ r=\frac{\kappa+\frac12}{c}.
\label{eq:cross}
\end{equation}
This is the innermost crossing. In a state whose $P$ has nodes, the two functions can be equal again close to a node, at atomic distances. At leading order the innermost radius is independent of $Z$. For $Z=1$ the integrated equations give 1.492 reduced Compton wavelengths for $\kappa=1$ and 2.492 for $\kappa=2$, against the limits 1.5 and 2.5.

\section*{(f) The $2p_{1/2}$ state at $Z=80$}

\textit{Apply the results to the $2p_{1/2}$ state ($\kappa=1$) of the one-electron mercury ion. How much of the electron is found where $Q$ exceeds $P$?}

\subsection*{Solution}

The model is the Dirac equation with a fixed point nucleus; nuclear size, recoil and radiative corrections are left out. The starting law follows from
\begin{align}
Z\alpha&=80\times0.007297353=0.583788,\nonumber\\
\gamma&=\sqrt{1-0.583788^2}=0.811906,\nonumber\\
\frac{q_0}{p_0}&=\frac{1.811906}{0.583788}=3.1037 .
\end{align}
In the numerical check, the equations are integrated outwards from starting data that favour neither exponent. The measured exponent and ratio agree with these values, and changing the energy or screening the potential leaves the ratio at 3.1037.

Integration of the bound state gives $\varepsilon=-904.848$ hartree. With $R_0=0.322196$, \eqref{eq:R1} yields
\begin{equation}
R_1=\frac{274.072-6.603\times1.10381}{2.623812}=101.68\ \text{bohr}^{-1}.
\end{equation}
The straight line $R_0+R_1r$ reaches 1 at $r=(1-0.322196)/101.68=0.00667$ bohr. The normalized numerical solution behaves as follows.
\begin{center}
\begin{tabular}{cccc}
$r$ (bohr) & $P$ (bohr$^{-1/2}$) & $Q$ (bohr$^{-1/2}$) & $Q/P$\\
$10^{-6}$ & 0.000310 & 0.000963 & 3.103\\
$10^{-4}$ & 0.01338 & 0.04026 & 3.009\\
$10^{-3}$ & 0.1055 & 0.2479 & 2.350\\
$10^{-2}$ & 1.443 & 0.948 & 0.657\\
$0.05$ & 3.970 & 0.184 & 0.046
\end{tabular}
\end{center}
The components are equal at $r=0.00605$ bohr, or 320 fm. The linear estimate is 10\% too large relative to this value, because the computed $P/Q$ rises above the line before it reaches 1. The radius is 0.83 reduced Compton wavelengths, less than the light-atom value 1.5: here $P/Q$ starts at 0.32 and not near zero, its initial slope $R_1/c=0.742$ per reduced Compton wavelength exceeds the light-atom slope $2/3$, and the curve rises above its tangent. It is still far larger than a heavy nucleus, whose radius is roughly 7 fm, or $1.3\times10^{-4}$ bohr. The first two rows of the table lie inside that radius. They describe the point-charge model and not a real mercury ion, in which \eqref{eq:finite} gives the behaviour at radii small compared with the nuclear radius. Outside the nucleus the effect of its size fades but does not vanish at once: a uniformly charged sphere of about 7 fm changes $Q/P$ at $10^{-3}$ bohr from 2.35 to 2.37 and raises $\varepsilon$ by about 0.03 hartree, while the radius of equality stays at 320 fm and the node and probability shares given below keep their quoted digits.

Inside the radius of equality $Q$ carries 61\% of the probability, but the whole region holds only 0.29\% of the electron. Over all space the share of $Q$ is 2.4\%. Further out, $Q$ changes sign at $r=0.0658$ bohr, so the positive sign of $Q/P$ is also a property of the inner region. The name ``small component'' describes the total norm of this state, while \eqref{eq:ratio} describes its start at a point nucleus.

\section*{Computed values}
\begin{verbatim}
alpha = 0.007297353  c = 137.035999 a.u.
Start of the solution, measured at r = 1e-12 bohr:
  Z  kappa  exponent  gamma     Q/P measured  Q/P formula
   1    1   0.999973  0.999973    274.068343    274.068350
  80    1   0.811906  0.811906      3.103704      3.103704
  80    2   1.912901  1.912901      6.702604      6.702604
  80   -1   0.811906  0.811906     -0.322196     -0.322196
  80   -2   1.912901  1.912901     -0.149196     -0.149196
 120    1   0.482888  0.482888      1.693408      1.693408
Z = 80, kappa = 1, other energies and a screened potential:
  energy  -900.0 hartree, screening 0.0 /bohr: Q/P = 3.103704
  energy  5000.0 hartree, screening 0.0 /bohr: Q/P = 3.103704
  energy  -900.0 hartree, screening 5.0 /bohr: Q/P = 3.103704
Singular solution: exponent = -0.811906
gamma = 1/2 for |kappa| = 1 at Z = 118.68
2p1/2 state, Z = 80, point nucleus:
  Z alpha = 0.583788, gamma = 0.811906
  energy without rest energy = -904.84778 hartree
  P/Q at 1e-4 bohr, integrated from outside = 0.33238
  R0 + R1 r there = 0.33236
  R0 = 0.322196, R1 = 101.6778 /bohr
  r (bohr)    P (bohr^-1/2)  Q (bohr^-1/2)  Q/P
  1.0e-06   3.10291e-04    9.62749e-04   3.10273
  1.0e-04   1.33813e-02    4.02591e-02   3.00861
  1.0e-03   1.05485e-01    2.47942e-01   2.35049
  1.0e-02   1.44289e+00    9.48452e-01   0.65733
  5.0e-02   3.97049e+00    1.84406e-01   0.04644
  P = Q at r = 0.006053 bohr = 320.3 fm
  same in reduced Compton wavelengths = 0.8294
  first-order estimate of that radius = 0.006666 bohr
  node of Q at r = 0.06576 bohr
  share of Q in the whole norm = 2.4092 %
  probability inside P = Q radius = 0.29425 %
  share of Q inside that radius = 61.28 %
Z = 1, radius of P = Q in reduced Compton wavelengths:
  kappa = 1: 1.49179, limit 1.5
  kappa = 2: 2.49240, limit 2.5
\end{verbatim}
